# Ensemble Monte Carlo with self-scattering tested against a constant relaxation time

Let electrons of mass $m$ feel a constant force $eF$ along $+x$ and collide at the constant rate $1/\tau$. Let each collision redraw the velocity from the Maxwellian of the lattice temperature $T$. The steady drift velocity and mean energy are then

$$v_d=\frac{eF\tau}{m},\qquad \langle E\rangle=\tfrac32 kT+m v_d^2 .$$

A Monte Carlo simulation reproduces these values, and the whole energy distribution, within its statistical error. It does so even when it generates events at a rate $\Gamma$ larger than $1/\tau$, provided the surplus events leave the velocity unchanged. These surplus events are Rees self-scattering. They bring no advantage while the collision rate is constant, but they let the same program treat a rate that varies with energy.

The redraw rule is part of the statement. A constant momentum relaxation time fixes $v_d$ but not the energy distribution, as a second collision rule will show. The band is parabolic and isotropic, the electrons are nondegenerate, and the field is uniform.

## One electron by hand

Measure velocity in units of $v_T=\sqrt{kT/m}$, time in $\tau$ and energy in $kT$. Call the scaled velocity $\mathbf u$ and the scaled energy $\varepsilon=u^2/2$. Newton's law $m\,dv_x/dt=eF$ becomes

$$\frac{du_x}{dt}=\frac{eF\tau}{m v_T}=\frac{v_d}{v_T}\equiv a .$$

Take $a=0.5$ and a total event rate $\Gamma=3$. The real collision rate is 1, so an event is real with probability $1/3$. Flight times follow from uniform random numbers $r$ through $t=-\ln r/\Gamma$, because the probability of no event before $t$ is $e^{-\Gamma t}$. Start with $u_x=-0.40$ and observe the electron at $t=1$.

1. $r=0.549$ gives a flight of 0.2. The velocity becomes $-0.40+0.5\times0.2=-0.30$. A second random number, 0.71, exceeds $1/3$: the event is self-scattering and nothing changes.
2. $r=0.223$ gives a flight of 0.5, so $u_x=-0.05$ at $t=0.7$. The test number 0.18 is below $1/3$: the collision is real. All three velocity components are redrawn from unit normal distributions; suppose $u_x=0.90$.
3. $r=0.741$ gives a flight of 0.1, so $u_x=0.95$ at $t=0.8$. The test number 0.52 means self-scattering.
4. $r=0.301$ gives a flight of 0.4, ending at $t=1.2$, after the observation. At $t=1$ the velocity is $0.95+0.5\times0.2=1.05$. This value is recorded, and the remaining flight of 0.2 is kept.

An ensemble consists of many such electrons, observed at common times.

## Why the surplus events do no harm

Let the real rate be $\lambda(t)$ along a flight. It may vary, because the energy varies as the electron accelerates. Events occur at rate $\Gamma\ge\lambda$, and an event at $t'$ is null with probability $1-\lambda(t')/\Gamma$. Null events do not alter the path, so $\lambda(t')$ is a known function until the first real collision.

The probability density for $n$ events at ordered times $t_1<\dots<t_n<t$, and no others, is $\Gamma^n e^{-\Gamma t}$. Multiplying by the $n$ null probabilities gives $e^{-\Gamma t}\prod_i[\Gamma-\lambda(t_i)]$. The integral over ordered times is $1/n!$ of the integral over unrestricted times, since the product is symmetric. The probability of no real collision before $t$ is therefore

$$S(t)=e^{-\Gamma t}\sum_{n=0}^{\infty}\frac1{n!}\left[\int_0^t(\Gamma-\lambda)\,dt'\right]^n
=e^{-\Gamma t}\,e^{\Gamma t-\int_0^t\lambda\,dt'}
=e^{-\int_0^t\lambda\,dt'} .$$

$\Gamma$ has dropped out, and $S$ is the survival probability of the original process. The condition $\lambda\le\Gamma$ is essential, because otherwise a null probability would be negative.

## The general algorithm

For each electron, store the velocity, the time to which it has been advanced, and the time of its next event. For each observation time:

1. While the next event precedes the observation, accelerate to that event and compute $\lambda(\varepsilon)$ there.
2. With probability $\lambda/\Gamma$, draw a new velocity from the collision law. Otherwise keep the old one.
3. Draw the next flight time $-\ln r/\Gamma$.
4. When no event remains before the observation, accelerate to the observation time and record the velocity, without discarding the unfinished flight.

Observations of one electron at different times are correlated, while different electrons are independent. The standard error of a steady average is therefore found by averaging over time for each electron first, and then dividing the spread of these averages by $\sqrt N$.

## The reference solution

With a constant rate and Maxwellian redraw, the distribution $f(\mathbf u,t)$ obeys

$$\frac{\partial f}{\partial t}+a\frac{\partial f}{\partial u_x}=f_0-f,\qquad
f_0=\varphi(u_x)\varphi(u_y)\varphi(u_z),$$

where $\varphi(u)=e^{-u^2/2}/\sqrt{2\pi}$. The term $-f$ removes electrons at unit rate, and $f_0$ returns them with thermal velocities.

**Moments.** Multiply by $u_x$ and integrate over velocity. Integration by parts turns the field term into $-a$, and $f_0$ has zero mean velocity, so

$$\frac{d\langle u_x\rangle}{dt}=a-\langle u_x\rangle .$$

If the field is switched on at $t=0$ in equilibrium, $\langle u_x\rangle=a(1-e^{-t})$. Multiplying by $\varepsilon$ instead, and using $\partial\varepsilon/\partial u_x=u_x$, gives

$$\frac{d\langle\varepsilon\rangle}{dt}=a\langle u_x\rangle-\left(\langle\varepsilon\rangle-\tfrac32\right).$$

Put $\delta=\langle\varepsilon\rangle-\frac32$, insert $\langle u_x\rangle$ and multiply by $e^t$:

$$\frac{d}{dt}(\delta e^t)=a^2(e^t-1)
\;\Rightarrow\;
\delta e^t=a^2(e^t-1-t)
\;\Rightarrow\;
\delta=a^2\left[1-(1+t)e^{-t}\right].$$

At short times $\delta\approx a^2t^2/2$, the kinetic energy of free acceleration. At long times $\delta=a^2$, which is $mv_d^2$ in ordinary units. Half of this is the kinetic energy of the mean drift. The other half is velocity spread, because electrons have been accelerating for different times since their last collision.

**Velocity distribution.** In the steady state, try $f=g(u_x)\varphi(u_y)\varphi(u_z)$. The transverse factors cancel and leave $a g'=\varphi-g$. Multiplying by $e^{u/a}/a$ makes the terms in $g$ a total derivative:

$$\frac{d}{du}\left(g e^{u/a}\right)=\frac1a\varphi(u)e^{u/a}.$$

Integrate from $-\infty$. The homogeneous solution $e^{-u/a}$ is excluded because it diverges there. Completing the square, $-s^2/2+s/a=-(s-1/a)^2/2+1/(2a^2)$, gives

$$g(u)=\frac{e^{-u/a}}a\int_{-\infty}^{u}\varphi(s)e^{s/a}ds
=\frac1a\,e^{1/(2a^2)-u/a}\,\Phi\!\left(u-\frac1a\right),$$

where $\Phi$ is the integral of $\varphi$ from $-\infty$. For $u$ well above $1/a$, $\Phi\to1$ and $g$ falls as $e^{-u/a}$. This is slower than any Gaussian: electrons far out in this tail have gone unusually long without a real collision. In a weak field, substituting $g\approx\varphi$ into $g=\varphi-ag'$ gives $g\approx\varphi(1+au)$, the usual linear response, at fixed $u$.

**Energy distribution.** The transverse energy $w=(u_y^2+u_z^2)/2$ has density $e^{-w}$. For total energy $\varepsilon$, put $c=\sqrt{2\varepsilon}$. Then $u_x$ must lie between $-c$ and $c$, and $w=\varepsilon-u_x^2/2$, so

$$p(\varepsilon)=e^{-\varepsilon}\int_{-c}^{c}g(u)e^{u^2/2}\,du .$$

The probability $P(\varepsilon)$ of an energy below $\varepsilon$ uses the integrated density $1-e^{-w}$:

$$P=\int_{-c}^{c}g(u)\left[1-e^{-(\varepsilon-u^2/2)}\right]du
=\int_{-c}^{c}g\,du-p(\varepsilon).$$

Integrating $g=\varphi-ag'$ from $-c$ to $c$ then yields

$$P(\varepsilon)=\operatorname{erf}\!\left(\frac c{\sqrt2}\right)-a\,[g(c)-g(-c)]-p(\varepsilon).$$

## A GaAs film

Take rough values for a lightly doped n-type GaAs film: $m=0.067\,m_0$, $\tau=0.25$ ps, $T=300$ K and a field of 2 kV/cm. Then

$$\mu=\frac{e\tau}{m}=6563\ \mathrm{cm^2/Vs},\qquad
v_d=6563\times2000=1.313\times10^7\ \mathrm{cm/s}.$$

With $v_T=2.605\times10^7$ cm/s, $a=0.504$. Since $kT=25.85$ meV, the heating is $a^2kT=6.56$ meV, and the mean energy is $38.78+6.56=45.34$ meV.

The simulation followed 200,000 electrons with $\Gamma\tau=3$ for a time $20\tau$. Of its 12.0 million events, a share of 0.3332 was real; the expected share is $1/3$. During switch-on it gave:

| Time (ps) | $v$, simulated | $v$, formula | $\langle E\rangle$, simulated | $\langle E\rangle$, formula |
|---|---|---|---|---|
| 0.125 | 0.512 | 0.516 | 39.39 | 39.37 |
| 0.25 | 0.825 | 0.830 | 40.60 | 40.51 |
| 0.5 | 1.135 | 1.135 | 42.67 | 42.68 |
| 1.0 | 1.287 | 1.289 | 44.65 | 44.74 |

Velocities are in $10^7$ cm/s and energies in meV. Energy lags behind velocity because the field's power is proportional to the drift already established.

Averaging five observations from $12\tau$ to $20\tau$ gave a drift of $(1.305\pm0.003)\times10^7$ cm/s and a mean energy of $45.23\pm0.05$ meV, where the uncertainties are one standard error. Both lie about 2.5 standard errors below the formulas. They pass the five-standard-error criterion used for all averages here, but the deviation is larger than a typical fluctuation. The two are not independent evidence, since they come from the same electrons. The drift differs from the formula by 0.6 percent, so this run cannot exclude a systematic error of that size. The stronger-field run below deviates upwards.

The energy shares at the last observation were:

| Energy (meV) | Simulated | Formula |
|---|---|---|
| 0–25 | 0.367 | 0.364 |
| 25–50 | 0.297 | 0.298 |
| 50–100 | 0.248 | 0.250 |
| 100–200 | 0.081 | 0.080 |
| above 200 | 0.0067 | 0.0070 |

To test the whole distribution, let $D$ be the largest difference between the simulated and calculated cumulative probabilities. For a correct law and many independent samples, $D\sqrt N$ exceeds 2.2 with a probability of roughly $10^{-4}$. The film gives 1.41, a value that a correct law exceeds with a probability of about 0.04, so this run passes but lies on the high side.

## A stronger field

At $a=1.5$, with 100,000 electrons and $\Gamma\tau=2$, the scaled drift was $1.508\pm0.004$. The mean energy was $3.780\pm0.012$, against $1.5+1.5^2=3.75$. These values lie 2.3 and 2.5 standard errors above the formulas.

The derived energy distribution gives $D\sqrt N=0.89$. A Maxwellian with the same mean energy, $3.75\,kT$, gives 45.4, or $D=45.4/\sqrt{100000}\approx0.14$. Agreement of the mean energy therefore does not establish the shape, and an electron temperature is a poor description of this model at this field.

## A rate that varies with energy

A constant rate tests self-scattering weakly, because every event has the same acceptance probability. A harder case is

$$\lambda(\varepsilon)=0.5+\frac{2\varepsilon}{1+\varepsilon},$$

which stays below 2.5. First, the survival formula was tested alone. Electrons started at $u_x=-1.5$ with transverse speed 0.5 and accelerated with $a=1$. The times of 100,000 first real collisions gave $D\sqrt N=1.07$ against $S(t)$.

For the steady state, let the new velocity have a density proportional to $\lambda f_0$. The transition rate from $\mathbf u$ to $\mathbf u'$ is then proportional to $\lambda(\mathbf u)\lambda(\mathbf u')f_0(\mathbf u')$. Multiplied by $f_0(\mathbf u)$, it is symmetric, so equilibrium is preserved at zero field. The steady Boltzmann equation is

$$a\frac{\partial f}{\partial u_x}=C\lambda f_0-\lambda f,$$

where the constant $C$ balances gain and loss. It multiplies the whole solution and disappears on normalization. The equation was integrated along $u_x$ by a fourth-order Runge–Kutta method at 60 Gauss–Laguerre values of the transverse energy, without random numbers.

At $a=1$ and $\Gamma=2.5$, the simulated drift was $0.527\pm0.002$, and the Boltzmann equation gave 0.529. The mean energies were $1.804\pm0.002$ and 1.803.

Now set $\Gamma=1.5$, which is too small for $\varepsilon>1$. The comparison of a random number with $\lambda/\Gamma$ still runs, but it accepts every event there. The loss rate has silently become $\min(\lambda,\Gamma)$. Solving the Boltzmann equation with that loss rate and the same redraw law predicts a drift of 0.673; the simulation gave $0.674\pm0.002$. The predicted drift is 27 percent above the correct one. A program should therefore check $\lambda\le\Gamma$ at every event.

## Same drift, different energy

Return to a constant total rate, but let a share $\tau/\tau_E$ of the collisions redraw a thermal velocity. The others keep the speed and choose a random direction. Both kinds erase the mean velocity, so $v_d$ is unchanged. Energy is lost to the lattice in the thermal collisions alone:

$$\frac{d\langle\varepsilon\rangle}{dt}=a\langle u_x\rangle-\frac{\tau}{\tau_E}\left(\langle\varepsilon\rangle-\tfrac32\right).$$

Setting the left side to zero with $\langle u_x\rangle=a$ gives $\langle\varepsilon\rangle=\frac32+a^2\tau_E/\tau$, or

$$\langle E\rangle=\tfrac32kT+eFv_d\tau_E .$$

For the film, take $\tau_E=1$ ps, four times $\tau$, as an illustration; in real GaAs the energy relaxation time depends on the field. The heating becomes $4\times6.56=26.3$ meV and the mean energy 65.0 meV. A run with 60,000 electrons gave $64.8\pm0.2$ meV and a drift of $(1.303\pm0.007)\times10^7$ cm/s, consistent with the unchanged value.

## What a real film changes

A room-temperature mobility of several thousand cm²/Vs is reasonable for lightly doped GaAs. One doubtful assumption is the constant rate with immediate thermalization. In the first model, nearly half of the electrons lie above the optical-phonon energy of roughly 36 meV and could emit such a phonon, so the real rate changes with energy. The resulting change in drift was not calculated. Slower energy relaxation alone, with the assumed $\tau_E=1$ ps, raises the model's mean energy from 45 to 65 meV.

It also matters for the L valleys, roughly 0.29 eV higher. The share of electrons above that energy rises from 0.1 to 1.4 percent. If the valleys were in equilibrium at the temperature corresponding to 65 meV, 503 K, and the L valleys had a combined density-of-states mass of roughly $0.56\,m_0$, their population ratio would be

$$\left(\frac{0.56}{0.067}\right)^{3/2}\exp\!\left(-\frac{0.29\ \mathrm{eV}}{k\times503\ \mathrm K}\right),$$

or 2.9 percent of all electrons. This is only a rough estimate. A Maxwellian at 503 K has just 0.4 percent of its electrons above 0.29 eV, against the model's 1.4 percent, so a temperature taken from the mean energy understates the tail that feeds the transfer. A temperature matched to that tail, about 635 K, would give roughly 11 percent. Real GaAs loses its rising velocity–field curve at roughly 3 kV/cm through this transfer, whereas the model's drift grows linearly without limit.

The sizes of some other neglected effects can be estimated at these settings, though their influence on the drift was not calculated. With a rough nonparabolicity of 0.6 per eV, the mass rises by $2\times0.6\times0.045\approx5$ percent at the mean energy. The collision broadening $\hbar/\tau$ is $0.10\,kT$. For $10^{16}$ electrons per cm³, the density is 0.023 of the band's effective density of states, so degeneracy is weak. The zero-field mean free path $\sqrt{8/\pi}\,v_T\tau$ is 104 nm, a tenth of a 1000 nm film, so diffuse surfaces are not entirely negligible even here, and they matter more in thinner films. Joule heating, with a rough heat capacity of 1.75 J/cm³K and no heat loss, is 24 K per microsecond, so the assumed 300 K requires short pulses or good cooling.

Amorphous InGaZnO is a different case. A rough mobility of 15 cm²/Vs and mass of $0.34\,m_0$ give $\tau=2.9$ fs, $\hbar/\tau=8.8\,kT$ and a free path of 0.54 nm. An electron state this broad has no well-defined energy on the thermal scale, and the path is only a few atomic spacings. The algorithm would still return a drift velocity, but its picture of free flights between separate collisions is not justified there.
